Ground-state spread of an electron in a narrowing finite quantum well

**Q:** I want the electron in a quantum-well channel held as tightly as possible across the layer, so I plan to make the well as thin as the growth allows. A thinner well means a tighter electron.

**A:** What do you base that on, and how do you measure "tight"?

**Q:** On the particle in a box. As the measure, take the standard deviation σ of position across the well. The ground state is a half wave that fits between the walls. Halve the width L and σ halves.

**A:** For hard walls that is right. With the centre at x = 0, the mean position is zero by symmetry, so σ² = <x²>. The normalized state is √(2/L) cos(πx/L), and cos² = (1 + cos of twice the angle)/2 gives

σ² = (1/L) ∫ x² dx + (1/L) ∫ x² cos(2πx/L) dx, both from −L/2 to L/2.

The first term is L²/12. Integrating the second by parts twice leaves −L²/(2π²). Hence

σ = L √(1/12 − 1/(2π²)) = 0.181 L.

This rests on the wavefunction vanishing at the walls. Your barriers have a finite height V₀. What happens to the tail in the barrier as you narrow the well?

**Q:** It leaks a little more, I suppose. I would treat that as a correction. Can you work it out?

**A:** Take a symmetric well of half width a = L/2, with potential zero inside and V₀ outside. Assume thick flat barriers, no applied field, and one effective mass m everywhere. The ground state is even:

inside: ψ = cos kx, with E = ħ²k²/(2m)
outside: ψ = cos(ka) exp[−κ(|x| − a)], with V₀ − E = ħ²κ²/(2m)

The factor cos(ka) makes ψ continuous. With equal masses the slope is continuous too, so at x = a

−k sin(ka) = −κ cos(ka), or κ = k tan(ka).

Adding the two energy relations gives k² + κ² = k₀², where k₀ = √(2mV₀)/ħ. Now write θ = ka. Inserting κ = k tan θ gives k²(1 + tan²θ) = k₀², so

k = k₀ cos θ, κ = k₀ sin θ, E = V₀ cos²θ,

and, because a = θ/k,

k₀L/2 = θ/cos θ, with 0 < θ < π/2.

The right side rises steadily from zero to infinity, so each width has one θ. Narrowing the well lowers θ. Then cos θ grows and E climbs towards V₀, while sin θ falls and the decay length 1/κ grows.

**Q:** So two lengths compete: L shrinks and 1/κ grows. Which one wins?

**A:** That needs the integrals. First the norm:

inside: ∫ cos²kx dx = a + sin(2θ)/(2k) = a + sin θ cos θ/k
outside: 2 cos²θ ∫₀^∞ exp(−2κu) du = cos²θ/κ

Since 1/k = tan θ/κ, the term sin θ cos θ/k equals sin²θ/κ. The sum is

N = a + 1/κ.

The probability of finding the electron in the barriers is therefore

P_out = (cos²θ/κ)/(a + 1/κ) = cos²θ/(1 + κa).

Next the second moment, split at the interfaces. Inside, cos²kx = (1 + cos 2kx)/2, and integration by parts gives

J_in = ∫₀^a x²(1 + cos 2kx) dx
= a³/3 + a² sin(2θ)/(2k) + a cos(2θ)/(2k²) − sin(2θ)/(4k³).

Outside, put x = a + u and use ∫₀^∞ uⁿ exp(−2κu) du = n!/(2κ)ⁿ⁺¹:

J_out = 2 cos²θ [a²/(2κ) + 2a/(4κ²) + 2/(8κ³)]
= cos²θ [a²/κ + a/κ² + 1/(2κ³)].

Now measure lengths in units of 1/k₀ and write c = cos θ, s = sin θ. Then k = c, κ = s, a = θ/c, sin 2θ = 2sc and cos 2θ = c² − s², so

J_in = a³/3 + a²s + a(c² − s²)/(2c²) − s/(2c²)
J_out = c² [a²/s + a/s² + 1/(2s³)]
σ² = (J_in + J_out)/(a + 1/s).

The mass and the depth enter through the unit 1/k₀ alone. In this model one curve of k₀σ against k₀L serves all such wells.

**Q:** I can't read the answer off that. What happens in a very thin well?

**A:** Let θ go to zero. Then a and s both approach θ. The largest term in the numerator is 1/(2s³), and the norm approaches 1/s. So σ² → 1/(2s²), or in ordinary units

σ → 1/(√2 κ).

This is the spread of a pure double exponential exp(−κ|x|): almost all of the state is tail. In the same limit κ ≈ k₀θ ≈ k₀(k₀L/2) = mV₀L/ħ², so

σ → ħ²/(√2 mV₀L).

The spread grows as 1/L. It does not go to zero.

**Q:** That is the opposite of my rule. Does the rule survive for wide wells, at least?

**A:** Yes, with a correction. For a wide well θ is close to π/2, so write θ = π/2 − δ. Then c = sin δ ≈ δ, and the width relation c = θ/a becomes δ ≈ (π/2 − δ)/a. Solving,

δ ≈ π/[2(a + 1)], so 1/c² ≈ 4(a + 1)²/π².

Set s ≈ 1 and keep the terms of order a³ and a² in J_in + J_out:

J_in + J_out ≈ a³/3 + a² − (a + 1)/(2c²)
= a³/3 + a² − (2/π²)(a + 1)³.

To this order a³/3 + a² is the same as (a + 1)³/3, since the two differ by a + 1/3. Dividing by the norm a + 1 gives σ² ≈ (a + 1)²(1/3 − 2/π²). With a = L/2 and the units restored,

σ ≈ 0.181 (L + 2/k₀).

A wide finite well acts like a hard-walled one that is longer by 1/k₀ on each side. There σ does fall as L falls.

**Q:** Then σ falls at first and later rises, so there must be a best width in between.

**A:** Yes. σ is continuous in L and becomes large at both ends, so it has a minimum. The limits do not exclude several minima. For that I rely on a numerical scan of the universal curve, at 4000 values of θ from 0.02 to π/2 − 0.02, which shows a single turning point. Minimizing σ² numerically over θ gives θ = 0.846, and so

k₀L = 2.55, k₀σ = 1.135.

You can follow the arithmetic. Here c = 0.663, s = 0.749 and a = 0.846/0.663 = 1.276. The norm is 1.276 + 1.336 = 2.612. The two parts of the variance are J_in/N = 0.339 and J_out/N = 0.950. They add up to 1.289, whose square root is 1.135.

**Q:** What does that mean for a GaAs channel?

**A:** Take rough typical values for GaAs between AlGaAs barriers with about 30 % aluminium: m = 0.067 electron masses and V₀ = 0.25 eV. With ħ²/(2mₑ) = 0.0381 eV nm²,

k₀ = √(0.067 × 0.25/0.0381) = 0.663 nm⁻¹, 1/k₀ = 1.508 nm.

The best width is 2.552 × 1.508 nm = 3.85 nm (38.5 Å), and the smallest spread is 1.135 × 1.508 nm = 1.71 nm (17.1 Å). Your hard-wall rule would give 0.181 × 3.85 nm = 0.70 nm at that width, too small by a factor of about 2.5.

Solving the width relation for θ at other widths, with mass and depth held fixed, gives:

L (nm) | E (meV) | P_out | σ (nm)
12 | 24.7 | 0.02 | 2.79
8 | 45.4 | 0.05 | 2.14
6 | 66.7 | 0.10 | 1.87
4 | 105.8 | 0.21 | 1.71
3 | 137.2 | 0.33 | 1.76
2 | 179.2 | 0.53 | 2.07
1 | 226.0 | 0.82 | 3.45

The limiting laws fit the ends of the table. At 12 nm the wide-well law gives 2.71 nm, about 3 % below the full value. At 1 nm the 1/L law gives 3.22 nm, about 7 % below it. The minimum is also shallow: between 4 nm and 3 nm σ changes by about 3 %. An 8 nm well and a 1.89 nm well have the same σ.

**Q:** At 4 nm the electron is in the barriers only 21 % of the time. How can the barriers already be in control?

**A:** Because σ² weights probability by distance squared. At the best width P_out is 22.5 %, but the tails supply 0.950/1.289, or 74 %, of the variance. It is loose to say that the spread turns round when penetration "dominates". Half of the variance is already outside at L = 5.55 nm, where σ is still falling as the well narrows. Half of the probability is outside only at 2.12 nm, where σ has long been rising. Neither crossing marks the minimum.

**Q:** What does mark it?

**A:** The balance of two rates. Here are the two parts of σ²:

L (nm) | inside (nm²) | outside (nm²)
8 | 3.30 | 1.29
4 | 0.84 | 2.10
2 | 0.14 | 4.16

Throughout the scan, narrowing lowers the inside part and raises the outside part. From 8 to 4 nm the inside part loses 2.46 nm² and the outside part gains 0.81 nm², so σ falls. From 4 to 2 nm the loss is 0.70 nm² and the gain is 2.06 nm², so σ rises. The minimum lies where the two rates cancel.

**Q:** The energy still bothers me. It rises all the way down the table. By the uncertainty principle, isn't a higher energy a sign of tighter confinement?

**A:** The uncertainty principle concerns momentum, and so kinetic energy. E also contains potential energy, which averages V₀P_out because the potential is zero inside. The mean kinetic energy is

<T> = E − V₀P_out.

At 12 nm this is 24.7 − 250 × 0.021 = 19 meV. At 4 nm it is 105.8 − 250 × 0.211 = 53 meV. At 1 nm it is 226.0 − 250 × 0.820 = 21 meV. So the kinetic energy rises and then falls again. Inserting the formulas for E and P_out gives

<T> = V₀ cos²θ · κa/(1 + κa),

which goes to zero with L, since κa does. In a very thin well E is high because the electron sits mostly in the barrier material, where the potential is high.

**Q:** Could I get a tighter electron by changing the material?

**A:** In this model, yes. Both the best width and the smallest spread scale as 1/k₀, that is as 1/√(mV₀). With m in electron masses and V₀ in eV,

L_best = 0.498 nm/√(mV₀).

At fixed mass, a barrier four times as high would halve both lengths. This rule holds for equal masses, thick flat barriers and a parabolic band.

It also holds for σ as the measure of size. Another measure is the participation length, 1/∫ψ⁴dx for normalized ψ, which gives less weight to faint tails. Minimizing it numerically for the same GaAs well puts the best width at 3.21 nm. A minimum exists for that measure too, but the number belongs to the measure.

**Q:** Does the second subband interfere at the best width?

**A:** There is no second bound state there. The next state is odd, sin kx inside. To join a decaying tail it must already be bending back at the edge, which requires ka > π/2. Since k cannot exceed k₀ for a bound state, L must exceed π/k₀ = 4.74 nm. The best width is below that.

**Q:** How far can I trust 3.85 nm for a real device?

**A:** As a rough guide to the scale, not as a growth target. For the ground state near the best width, the equal-mass assumption costs the most among the effects I have sized. AlGaAs has a heavier electron, roughly 0.092 electron masses. The slope condition then becomes continuity of (1/m)dψ/dx, and solving it numerically moves the best width to 3.14 nm and the smallest spread to 1.55 nm. These are 18 % and 9 % below the equal-mass values. Letting both masses vary with energy, as m(1 + E/1.4 eV) in the well and m[1 + (E − V₀)/1.8 eV] in the barrier, moves them back up by only about 2 % and 1 %. That estimate normalizes the conduction-band envelope alone. Thickness control matters at a width of 3 to 4 nm: in the equal-mass model, removing one monolayer (about 0.28 nm) at the best width raises E by about 8 meV.

**Q:** And fields, temperature and the electrons' own charge?

**A:** For the ground state at the best width of the equal-mass model they are modest, but temperature matters if you count all the electrons. A finite-difference solution with a field of 0.05 MV/cm across the layer, and hard walls 20 nm from the centre, gives a σ 1.3 % larger than without the field. The binding energy V₀ − E is 140 meV, or 5.4 kT at 300 K. That keeps most electrons in the well, but the few excited above the barrier edge lie far out. In thermal equilibrium at 300 K, with 5 × 10¹¹ electrons per cm² and flat barriers 20 nm thick that end in hard walls, leaving out the electrons' own field, they are about 1 % of the total. They raise the spread taken over all electrons from 1.71 nm to about 2.1 nm, and that spread is smallest at a width near 5 nm. With 10 nm barriers it is only 1.74 nm; with thicker barriers the effect grows. A sheet density of 5 × 10¹¹ cm⁻² fills the subband to πħ²n/m = 18 meV at low temperature. Its own field, en/(2ε) with a relative permittivity of about 13, is about 0.035 MV/cm, comparable with the field just considered. It pushes the electron outward on both sides, however, so it acts more strongly on the spread: a self-consistent solution with distant donors on both sides gives a ground-state σ about 2.5 % larger. The same field matters much more for the thermal tail, because it lowers the outer part of a 20 nm barrier by about 70 meV. With the donors at the walls of 20 nm barriers, at 300 K nearly 4 % of the electrons leave the ground subband, the spread over all electrons at 3.85 nm is about 3.2 nm, and it is smallest, about 2.3 nm, at a width between 6 and 7 nm. With 10 nm barriers it is about 1.8 nm.

The 1 nm well is another matter. It is only three to four monolayers thick, which strains the effective-mass picture. Its binding energy is 24 meV, or 0.93 kT. To judge tunnelling out in an applied field F of 0.05 MV/cm, I integrate twice the decay rate through the tilted barrier, where B is the binding energy:

exponent = 2 ∫ √[2m(B − eFx)]/ħ dx, from x = 0 to B/(eF).

This gives 18.6 at the best width but 1.3 at 1 nm. It leaves out that the field also lowers the barrier edge by eFL/2, which reduces the exponents to about 16.7 and 1.1. The escape factor exp(−exponent) is then about 6 × 10⁻⁸ in the first case and about 0.3 in the second. Thick barriers matter as well: 20 % of the calculated variance at 1 nm comes from beyond 10 nm into the barriers. If your barriers end there, the 3.45 nm in the table no longer applies.

**Q:** So below about 4 nm I would be paying for thinner growth and getting a wider electron.

**A:** In the equal-mass model, yes. With the heavier barrier mass the turn comes nearer 3 nm. If a small σ of the ground state is the aim, stop near the minimum; since it is shallow, you can let thickness control or the subband energy decide the exact width.
